\section*{Self-energy lifetime and exact Boltzmann mobility for Fröhlich and piezoelectric scattering, part 2}

The self-energy relaxation time approximation (SERTA) uses the lifetime $\tau_0$ as relaxation time in the mobility $\mu$. We compare it with the full linearized Boltzmann solution, called exact. Algebra is in atomic units; 1 \AA$^2$/(V\,fs) $=0.1$ cm$^2$/(V\,s). Electrons (charge $-1$, density $n$, equilibrium occupation $f_0$) have $\varepsilon=k^2/2m$, $\mathbf v=\mathbf k/m$. Primes mark $\mathbf k'=\mathbf k+\mathbf q$, at angle $\theta$ to $\mathbf k$; $x=\cos\theta$. Phonons $\omega_q$ have occupation $N=1/(e^{\omega_q/k_BT}-1)$ and coupling $g(q)$; $V$ is the crystal volume.
\begin{equation}
W(\mathbf k\to\mathbf k')=2\pi|g(q)|^2\left[N\,\delta(\varepsilon'-\varepsilon-\omega_q)+(N+1)\,\delta(\varepsilon'-\varepsilon+\omega_q)\right],
\label{eq:W}
\end{equation}
\begin{equation}
\frac1{\tau_0}=2\pi\sum_{\mathbf k'}|g|^2\left[(N+f_0')\,\delta(\varepsilon'-\varepsilon-\omega_q)+(N+1-f_0')\,\delta(\varepsilon'-\varepsilon+\omega_q)\right].
\label{eq:tau0}
\end{equation}
For nondegenerate carriers the mean displacement $\ell$ along $\hat{\mathbf k}$ obeys
\begin{equation}
\ell(\varepsilon)=v\tau_0+\tau_0\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')\cos\theta\;\ell(\varepsilon').
\label{eq:ell}
\end{equation}
\begin{equation}
\mu=\frac{\langle v\ell\rangle}{3k_BT},\qquad
\langle X\rangle=\frac{\int_0^\infty X\sqrt\varepsilon\,e^{-\varepsilon/k_BT}d\varepsilon}{\int_0^\infty\sqrt\varepsilon\,e^{-\varepsilon/k_BT}d\varepsilon}.
\label{eq:mu}
\end{equation}
Iteration starts from SERTA, $\ell^{(0)}=v\tau_0$. For elastic scattering with mean cosine $c$,
\begin{equation}
\ell=v\tau_{\rm tr},\qquad \tau_{\rm tr}=\frac{\tau_0}{1-c},\qquad\frac1{\tau_{\rm tr}}=\sum_{\mathbf k'}W\,(1-\cos\theta).
\label{eq:tr}
\end{equation}
The backward case $|g|^2\propto q^2$ gives $\tau_{\rm tr}/\tau_0=3/4$, checked on a discretized sphere.

Fr\"ohlich scattering by a dispersionless LO mode $\omega$ has strength $\alpha=\kappa\sqrt{m/2\omega}$, $\kappa=1/\epsilon_\infty-1/\epsilon_s$, and absorption and emission rates
\begin{equation}
A=N\alpha\omega\sqrt{\omega/\varepsilon}\,L_+,\qquad E=(N+1)\,\alpha\omega\sqrt{\omega/\varepsilon}\,L_-,
\label{eq:AE}
\end{equation}
with $E=0$ for $\varepsilon<\omega$, $1/\tau_0=A+E$ and $L=\ln|(k+k')/(k-k')|$. Subscripts $\pm$ denote values at $\varepsilon\pm\omega$, so $k'=k_\pm$ in $L_\pm$. The channel cosines $c^\pm$ are $c=\coth L-1/L>0$, where $\coth L=(1+r^2)/2r$ and $r<1$ is the smaller of $k,k'$ over the larger. On rungs $\varepsilon_j=\varepsilon_0+j\omega$,
\begin{equation}
\ell_j=\frac{v_j}{A_j+E_j}+\frac{A_jc_j^+}{A_j+E_j}\,\ell_{j+1}+\frac{E_jc_j^-}{A_j+E_j}\,\ell_{j-1}.
\label{eq:ladder}
\end{equation}
Positive cosines prove $\mu>\mu_{\rm SERTA}$ here.

The GaAs-like example has $m=0.07$, $\epsilon_\infty=11$, $\epsilon_s=13$, $\omega=0.035$ eV, $n=10^{-9}$ \AA$^{-3}$, $\alpha=0.07296$; its tabulated ladder has $\varepsilon_0=\omega/2$. The table's $N_c$ is $2(mk_BT/2\pi)^{3/2}$. At 300 K the Fr\"ohlich mobilities are 49841 (SERTA) and 89516 \AA$^2$/(V\,fs) (exact).

\section{Temperature limits and the simple repairs}

At $k_BT\ll\omega$ the occupied states have $\varepsilon\ll\omega$, so $r\simeq\sqrt{\varepsilon/\omega}$ is small for the step from rung 0 to rung 1. From $L=2r+O(r^3)$ and $\coth L-1/L=L/3+O(L^3)$ follow $c\simeq2r/3$, $A_0\simeq2\alpha\omega N$ and $E_1\simeq2\alpha\omega r$. On rung 1 the absorption fraction is of order $N/r$, exponentially small for $\varepsilon\sim k_BT$, so
\begin{equation}
\ell_0=\frac{v_0}{A_0}+c\,\ell_1,\qquad\ell_1=\frac{v_1}{E_1}+c\,\ell_0 .
\end{equation}
Substitution gives $(1-c^2)\ell_0=v_0/A_0+cv_1/E_1$. The last term relative to the first is $(2r/3)(v_1/v_0)(N/r)=(2/3)N/r$, using $v_0/v_1=r$, and is dropped. The electrons residing on rung 1 contribute at the same order, since their Boltzmann factor is about $N$. Hence $\ell_0=v\tau_0/(1-c^2)\simeq v\tau_0\,(1+4\varepsilon/9\omega)$. An absorption followed by immediate emission acts as one elastic event with mean cosine $c^2$. With $\tau_0$ constant at leading order, the weight in $\langle v\ell\rangle$ is $\varepsilon^{3/2}e^{-\varepsilon/k_BT}$, for which the mean energy is $k_BT\,\Gamma(7/2)/\Gamma(5/2)=\tfrac52k_BT$. The energy dependence of $\tau_0$ shifts this mean only at second order, so
\begin{equation}
\frac\mu{\mu_{\rm SERTA}}=1+\frac{10}9\frac{k_BT}\omega+O\!\left[(k_BT/\omega)^2\right].
\label{eq:lowT}
\end{equation}
The slope extrapolated from the numerical ladder is 1.1110. For Fr\"ohlich scattering alone SERTA thus becomes exact as $T\to0$, with $\mu\to\langle v^2\rangle\tau_0/3k_BT=1/(2\alpha\omega Nm)$, because a phonon that carries far more momentum than the electron cannot scatter it forward selectively.

The momentum relaxation time approximation (MRTA) closes Eq.~\eqref{eq:ell} with a guess for $\ell(\varepsilon')$. The guess $\ell'=\ell$ gives the rate $A(1-c^+)+E(1-c^-)$, the cosine form. The guess $\ell'=\ell v'/v$ gives $A(1-c^+v_+/v)+E(1-c^-v_-/v)$, the velocity form, with weight $1-\mathbf v\cdot\mathbf v'/v^2$. Both reduce to Eq.~\eqref{eq:tr} for elastic scattering. At low temperature $c^+v_+/v\to(2r/3)/r=2/3$, so the velocity form gives $3\tau_0$ and a mobility three times the exact one. The computed factor at $k_BT=0.005\,\omega$ is 2.99. The cosine form gives $\tau_0/(1-2r/3)$, an excess of order $\sqrt{k_BT/\omega}$.

At $k_BT\gg\omega$, put $u=\omega/\varepsilon\ll1$. Then $(k+k_\pm)^2\simeq4k^2(1\pm u/2)$ and $|k_\pm^2-k^2|=uk^2$, so $L_\pm\simeq L\pm u/2$ with $L=\ln(4\varepsilon/\omega)$. Also $\coth L-1=(1-r)^2/2r=O(u^2)$, so $L_\pm(1-c^\pm)\simeq1$. The cosine rate is $\alpha\omega\sqrt u\,(2N+1)$, which makes $\ell\propto\varepsilon$, while $1/\tau_0$ is larger by the factor $L$. Equation~\eqref{eq:ladder} can be rearranged exactly as
\begin{equation}
\left[A(1-c^+)+E(1-c^-)\right]\ell=v+Ac^+(\ell_+-\ell)+Ec^-(\ell_--\ell).
\end{equation}
With $\ell_\pm-\ell\simeq\pm u\ell$ and $L_\pm c^\pm\simeq L_\pm-1$, the last two terms relative to the left side are $u\,[N(L_+-1)-(N+1)(L_--1)]/(2N+1)\simeq u\,[Nu-(L-1)]/2N$. For $N\simeq k_BT/\omega$ and $u\sim\omega/k_BT$ this is of order $(\omega/k_BT)^2L$. The cosine form becomes exact, and the SERTA error grows logarithmically. At the formal value $k_BT=20\,\omega$ the cosine form is 1.002 times the exact mobility, and $\mu/\mu_{\rm SERTA}=5.2$, near $L=\ln240=5.5$ at the mean energy $3k_BT$ of the weight $\sqrt\varepsilon\,v\ell\,e^{-\varepsilon/k_BT}\propto\varepsilon^2e^{-\varepsilon/k_BT}$. Between the limits the ratios are these.

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $k_BT/\omega$ & exact/SERTA & cosine/exact & velocity/exact\\
77 & 0.190 & 1.17 & 1.34 & 2.68\\
150 & 0.369 & 1.37 & 1.23 & 2.23\\
300 & 0.739 & 1.80 & 1.05 & 1.42\\
600 & 1.477 & 2.42 & 1.04 & 1.07
\end{tabular}
\end{center}

At 77 K, Eq.~\eqref{eq:lowT} gives $1+1.111\times0.190=1.21$ against the computed 1.17, so the neglected terms are already visible there. At that temperature SERTA is closer to the exact Fr\"ohlich mobility than either MRTA form.

\section{Piezoelectric scattering}

The model is isotropic, with one acoustic branch $\omega_q=sq$, mass density $\rho_m$ and one effective piezoelectric constant $e_p$ standing for the angular average over the branches of a cubic crystal. A displacement wave of amplitude $u_q$ has strain $iqu_q$ and polarization $P=iqe_pu_q$ along $\mathbf q$. Gauss's law with no free charge, $\epsilon_s\nabla\cdot(-\nabla\phi)=-4\pi\nabla\cdot\mathbf P$, gives $\epsilon_sq^2\phi_0=-4\pi iqP=4\pi e_pq^2u_q$, so $\phi_0=4\pi e_pu_q/\epsilon_s$. The zero-point amplitude of the oscillator is $u_q=(2\rho_mV\omega_q)^{-1/2}$. The acoustic wave is slow, $s\ll v$, so the carriers screen it statically. The electron energy is $-\phi$, the induced charge density is $-n\phi/k_BT$ at linear order, and $\epsilon_sq^2\phi=\epsilon_sq^2\phi_0-4\pi n\phi/k_BT$ gives $\phi=\phi_0\,q^2/(q^2+q_s^2)$ with the Debye value $q_s^2=4\pi n/\epsilon_sk_BT$. Define $K^2=4\pi e_p^2/(\epsilon_s\rho_ms^2)$, so that $(4\pi e_p/\epsilon_s)^2/\rho_m=4\pi K^2s^2/\epsilon_s$ and $s^2/\omega_q=\omega_q/q^2$. Then
\begin{equation}
|g|^2=\frac{4\pi K^2\omega_q}{2\epsilon_sVq^2}\,\frac{q^4}{(q^2+q_s^2)^2}.
\end{equation}
Since $q\lesssim2k$, the phonon energy obeys $\omega_q/\varepsilon\lesssim4s/v\ll1$. It can be dropped from the delta functions, and $2N+1\simeq2k_BT/\omega_q$ for thermal electrons. In this elastic limit, to which the word exact refers for the piezoelectric channel, the two terms of Eq.~\eqref{eq:W} merge, with $|g|^2(2N+1)=4\pi K^2k_BT\,q^2/[\epsilon_sV(q^2+q_s^2)^2]$. The final-state sum supplies $2\pi mk/(2\pi)^3$ as before, the numerical factor is $2\pi\cdot4\pi\cdot2\pi/(2\pi)^3=2$, and with $y=q^2=2k^2(1-x)$, $dx=-dy/2k^2$,
\begin{equation}
\frac1{\tau_0}=C\int_0^{4k^2}\frac{y\,dy}{(y+q_s^2)^2},\qquad C=\frac{K^2k_BT\,m}{\epsilon_sk}.
\end{equation}
Use $y/(y+q_s^2)^2=1/(y+q_s^2)-q_s^2/(y+q_s^2)^2$ and $b=4k^2/q_s^2$. For the transport rate insert $1-x=y/2k^2$ and use $y^2/(y+q_s^2)^2=1-2q_s^2/(y+q_s^2)+q_s^4/(y+q_s^2)^2$, whose integral is $4k^2-2q_s^2\ln(1+b)+q_s^2b/(1+b)$, with $q_s^2/2k^2=2/b$. The results are
\begin{align}
\frac1{\tau_0}&=C\left[\ln(1+b)-\frac b{1+b}\right],\label{eq:p0}\\
\frac1{\tau_{\rm tr}}&=2C\left[1+\frac1{1+b}-\frac2b\ln(1+b)\right].\label{eq:p1}
\end{align}
As $q_s\to0$ the transport rate tends to $2C$, while $1/\tau_0$ diverges as $C\ln b$. The phonon energy does not cure this. With $\mathbf k'=\mathbf k+\mathbf q$, absorption requires the cosine between $\mathbf k$ and $\mathbf q$ to equal $(ms-q/2)/k$, and emission $-(ms+q/2)/k$, and both are allowed down to $q=0$ when $s<v$. There $N\simeq k_BT/sq$ and $|g|^2\propto1/q$, the delta function contributes $m/kq$, and the integrand $q^2dq\,|g|^2N/q$ behaves as $dq/q$. With the sharp delta functions of Eq.~\eqref{eq:tau0}, the SERTA mobility therefore falls as $1/\ln(1/n)$ when $n\to0$ (only the few states with $v<s$ keep a finite $\tau_0$, and their share of $\mu$ is negligible), and an unscreened sum cut at some $q_{\min}$ returns $2C\ln(2k/q_{\min})$, a property of the cutoff. The exact unscreened mobility is finite. With $\tau_{\rm tr}=1/2C$ and $\langle k^3\rangle=(2mk_BT)^{3/2}\,\Gamma(3)/\Gamma(3/2)$, Eq.~\eqref{eq:mu} gives
\begin{equation}
\mu=\frac{\langle v^2\tau_{\rm tr}\rangle}{3k_BT}=\frac{\epsilon_s}{6K^2(k_BT)^2m^3}\,\frac4{\sqrt\pi}\,(2mk_BT)^{3/2}.
\end{equation}
For small $b$ the expansions are $b^2/2$ for the bracket of Eq.~\eqref{eq:p0} and $2b^2/3$ for twice the bracket of Eq.~\eqref{eq:p1}. Then $\tau_{\rm tr}/\tau_0=3/4$, since strong screening turns the weight into $q^2/q_s^4$, the backward case found earlier. The two rates are equal at $b^*=3.48$, confirmed on the discretized sphere, and SERTA underestimates $\tau_{\rm tr}$ only for $b>b^*$.

The model takes $K^2=0.003$ and $s=0.05$ \AA/fs, again rough GaAs sizes with one figure. The speed at $\varepsilon=17.5$ meV, the lowest rung above, is 2.965 \AA/fs, so $s/v\approx0.017$. At 300 K and $\varepsilon=k_BT$, $q_s=7.338\times10^{-4}$ \AA$^{-1}$, $k=0.02179$ \AA$^{-1}$, $b=3528.6$ and $\hbar C=0.03621$ meV. Then
\begin{align}
\hbar/\tau_0&=0.03621\times(8.1689-0.9997)=0.2596\ \text{meV},\\
\hbar/\tau_{\rm tr}&=2\times0.03621\times(1+0.0003-0.0046)=0.0721\ \text{meV},
\end{align}
and $c=1-0.0721/0.2596=0.72$. Dividing $q_s$ by ten multiplies $b$ by 100 and should raise $\hbar/\tau_0$ by $0.03621\times\ln100=0.1668$ meV. A quadrature that keeps the phonon energy and the true Bose factors gives 0.1667 meV, which tests the logarithm outside the elastic approximation. The logarithm belongs to the lowest-order formula. Sharp energy conservation needs $\hbar vq$ larger than the linewidth, and here $\hbar vq_s=1.7$ meV is comparable to the LO linewidth of 1.6 meV at this energy. As an estimate, a Lorentzian whose half-width is the total $\hbar/\tau_0$, put in place of the delta function, gives 0.23, 0.28 and 0.29 meV for $q_s$, $q_s/10$ and $q_s/100$, against 0.26, 0.43 and 0.59 meV for the sharp form. The physical linewidth, and any sum done with a finite smearing, therefore saturates at low density. Thermally averaged, the piezoelectric mobility at 300 K is $8.5\times10^5$ in SERTA and $3.444\times10^6$ \AA$^2$/(V\,fs) exactly, a ratio of 4.0, and the exact value lies only 0.2\% above the unscreened $3.436\times10^6$. At 77 K, $b=232.5$ at $\varepsilon=k_BT$, the logarithm is smaller, $c=0.57$, and the ratio of mobilities is 2.7.

\section{Both mechanisms together}

Call the rates \eqref{eq:p0} and \eqref{eq:p1} $P_0$ and $P_1$. Elastic scattering adds $P_0$ to the out-scattering rate of rung $j$ and returns $(P_0-P_1)\ell_j$ by in-scattering, so the net coefficient of $\ell_j$ is $A_j+E_j+P_{1j}$, while SERTA divides $v_j$ by $A_j+E_j+P_{0j}$. The positivity proof fails where $b<b^*$, and since $b\propto\varepsilon$ this is the range $\varepsilon<(3.48/232.5)\,k_BT=0.015\,k_BT$ at 77 K, and less at 300 K. The iteration still converges, because every channel has $|c|<1$, and the inequality for $\mu$ is asserted numerically at both temperatures.

At 300 K the combined mobility is $4.5\times10^3$ cm$^2$/(V\,s) in SERTA and $8.6\times10^3$ cm$^2$/(V\,s) exactly, a ratio of 1.90. Adding the piezoelectric channel lowers the SERTA value by $1-45131/49841=9.5\%$ of its Fr\"ohlich value and the exact one by $1-85861/89516=4.1\%$. At 77 K the values are $1.7\times10^5$ and $3.4\times10^5$ cm$^2$/(V\,s), a ratio of 1.98, so at 77 K most of the Fr\"ohlich error is gone but the total error is again near a factor of two at this density. This holds for the impurity-free model. Ionized donors of density equal to $n$, with the same screening and in the Born approximation, would alone give about $2.5\times10^5$ cm$^2$/(V\,s) at 77 K, and with only 1.4 carriers in a sphere of radius $1/q_s$ linear Debye screening is marginal there. SERTA also misjudges the balance of the two mechanisms at 77 K. It gives $2.6\times10^6$ \AA$^2$/(V\,fs) for the piezoelectric channel alone and $6.3\times10^6$ for the Fr\"ohlich channel alone, which suggests piezoelectric dominance, whereas the exact single-channel values, $6.9\times10^6$ and $7.4\times10^6$, differ by only $1-6.944/7.372=6\%$ of the larger.

\section*{Table of computed values}
\begin{verbatim}
m = 0.07 m_e, eps_inf = 11.0, eps_s = 13.0, hbar w = 0.035 eV, K2 = 0.003
s = 0.05 A/fs, n = 1e-09 A^-3, kappa = 0.013986, alpha = 0.07296
plasma energy = 1.338 meV, sqrt(2mw) = 0.02536 1/A
T = 77 K: kT = 6.635 meV, N = 0.00515, n/Nc = 0.0165
T = 300 K: kT = 25.852 meV, N = 0.34815, n/Nc = 0.0022
elastic tau_tr/tau0: isotropic 1.0000, |g|^2~q^2 0.7500; piezo b* = 3.4767
ladder eps0 = w/2, 300 K: eps meV | v A/fs | hA, hE meV | c+, c- | ell SERTA, exact A
 17.5 | 2.965 | 1.6557, 0.0000 | 0.3954, 0.0000 | 1178.9, 1729.1
 52.5 | 5.136 | 1.4978, 3.7017 | 0.5482, 0.3954 | 650.2, 1391.6
 87.5 | 6.631 | 1.3932, 4.4926 | 0.6106, 0.5482 | 741.6, 1613.0
 122.5 | 7.846 | 1.3156, 4.5596 | 0.6467, 0.6106 | 879.0, 2000.5
Froehlich 300 K iterates, A^2/(V fs):
 n=0: 49841, n=1: 69329, n=2: 79864, n=3: 84499, n=5: 88217, n=10: 89468
iterations to 0.1%: 10
300 K mu SERTA = 49841 A^2/(V fs) = 4984 cm^2/(V s)
300 K mu exact = 89516 A^2/(V fs) = 8952 cm^2/(V s)
SERTA shortfall = 44.3 %; Monte Carlo 90103 +- 577 A^2/(V fs)
Fermi level 2kT above band edge, 300 K: exact/SERTA = 2.2560
T K | kT/w | SERTA, exact A^2/(V fs) | exact/SERTA | cosMRTA/exact | vMRTA/exact
 77 | 0.1896 | 6.2846e+06, 7.3721e+06 | 1.1730 | 1.3430 | 2.6812
 150 | 0.3693 | 3.3447e+05, 4.5776e+05 | 1.3686 | 1.2295 | 2.2349
 300 | 0.7386 | 4.9841e+04, 8.9516e+04 | 1.7960 | 1.0517 | 1.4224
 600 | 1.4773 | 1.7456e+04, 4.2248e+04 | 2.4203 | 1.0361 | 1.0684
low-T slope of exact/SERTA in kT/w = 1.1110; vMRTA/exact at kT = 0.005w: 2.9885
kT = 20w: exact/SERTA = 5.213, cosMRTA/exact = 1.0017
piezo 300 K, eps = kT: hC = 0.03621 meV, rise of h/tau0 for qs/10 = 0.16674 meV
piezo 300 K unscreened exact mu = 3.4357e+06 A^2/(V fs)
T = 77 K: qs = 1.448e-03 1/A, k(kT) = 0.01104 1/A, b = 232.5
 eps = kT: h/tau0 = 0.08177 meV, h/tau_tr = 0.03513 meV, c = 0.5704
 piezo only: SERTA 2.5620e+06, exact 6.9441e+06 A^2/(V fs), ratio 2.7104
 both: SERTA 1.7037e+06, exact 3.3744e+06 A^2/(V fs), ratio 1.9806
 both: SERTA 1.7037e+05, exact 3.3744e+05 cm^2/(V s)
 both: iterations to 0.1% = 11
T = 300 K: qs = 7.338e-04 1/A, k(kT) = 0.02179 1/A, b = 3528.6
 eps = kT: h/tau0 = 0.25960 meV, h/tau_tr = 0.07211 meV, c = 0.7222
 piezo only: SERTA 8.5470e+05, exact 3.4436e+06 A^2/(V fs), ratio 4.0290
 both: SERTA 4.5131e+04, exact 8.5861e+04 A^2/(V fs), ratio 1.9025
 both: SERTA 4.5131e+03, exact 8.5861e+03 cm^2/(V s)
 both: iterations to 0.1% = 10
\end{verbatim}
